# Onsager symmetry of the dielectric tensor in a static magnetic field: a program that tests the result

```python
# Result under test: eps_ij(omega, B) = eps_ji(omega, -B) for a local dielectric
# in thermal equilibrium, when all time-reversal-odd fields are reversed with B.
# Kubo sum for the displacement response to a force (charge factored out):
#   alpha_ij(Z) = sum_nm (p_n - p_m) <n|x_i|m><m|x_j|n> / (E_m - E_n - Z)
# Z = hbar*(omega + i*eta) in meV, lengths in nm, time in hbar/meV, B in tesla.
# eps = eps_host + (N e^2/eps0) alpha, with N the number of dots per volume.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.integrate import simpson

MEV = 1e-3 * const.e
MASS = 0.067
H2M = const.hbar**2 / (MASS * const.m_e) / MEV * 1e18    # hbar^2/m, meV nm^2
FLUX = const.e / const.hbar * 1e-18                      # e/hbar, 1/(T nm^2)
KB = const.k / MEV                                       # meV/K
COUL = const.e**2 / const.epsilon_0 / MEV * 1e9          # e^2/eps0, meV nm
TURN = np.array([[0.0, 1.0], [-1.0, 0.0]])


def orbital(n, ex, ey):
    """Positions and wave numbers in a product oscillator basis."""
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    one = np.eye(n)
    lx, ly = np.sqrt(H2M / ex), np.sqrt(H2M / ey)
    pos = (low + low.T) / np.sqrt(2)
    mom = -1j * (low - low.T) / np.sqrt(2)
    return (np.kron(lx * pos, one), np.kron(one, ly * pos),
            np.kron(mom / lx, one), np.kron(one, mom / ly))


def dot(n, field, ex, ey, depth=None):
    """Electron (charge -e) in an elliptical well, field along z."""
    x, y, kx, ky = orbital(n, ex, ey)
    px = kx - FLUX * field * y / 2
    py = ky + FLUX * field * x / 2
    well = (ex**2 * x @ x + ey**2 * y @ y) / (2 * H2M)
    if depth is not None:
        well = depth * (np.eye(n * n) - expm(-well / depth))
    return H2M / 2 * (px @ px + py @ py) + well, (x, y)


def kubo(ham, positions, kt, z):
    """Spectral sum for the 2x2 response, nm^2/meV."""
    en, vec = np.linalg.eigh(ham)
    pop = np.exp(-(en - en[0]) / kt)
    pop /= pop.sum()
    weight = (pop[:, None] - pop[None, :]) / (en[None, :] - en[:, None] - z)
    mats = [vec.conj().T @ q @ vec for q in positions]
    return np.array([[np.sum(weight * a * b.T) for b in mats] for a in mats])


def motion(z, field, ex, ey, mass_factor=1.0):
    """Equation of motion of a harmonic charge -e; z may be an array."""
    z = np.asarray(z)[..., None, None]
    spring = np.diag([ex**2, ey**2]) / H2M
    inertia = mass_factor * z**2 / H2M * np.eye(2)
    return np.linalg.inv(spring - inertia - 1j * z * FLUX * field * TURN)


def rel(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


# ---- general test model: no mirror symmetry, spin, spin-orbit, tilted field
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
RASHBA, ZEEMAN, CUBIC, EXCH = 30.0, 0.5, 0.3, 3.0   # meV nm, meV/T, meV, meV


def spin_model(field, exchange=0.0):
    n = 5
    x, y, kx, ky = orbital(n, 5.0, 7.0)
    b = 0.8 * FLUX * field
    px, py = kx - b * y / 2, ky + b * x / 2
    scale = (H2M / 5.0)**1.5
    well = (25 * x @ x + 49 * y @ y) / (2 * H2M)
    well = well + CUBIC * (x @ x @ y + 0.5 * x @ x @ x) / scale
    one = np.eye(n * n)
    ham = np.kron(np.eye(2), H2M / 2 * (px @ px + py @ py) + well)
    ham = ham + RASHBA * (np.kron(SX, py) - np.kron(SY, px))
    ham = ham + ZEEMAN * field * np.kron(0.6 * SX + 0.8 * SZ, one)
    ham = ham + exchange * np.kron(SZ, one)
    return ham, np.array([np.kron(np.eye(2), x), np.kron(np.eye(2), y)])


def kicked(ham, positions, kt, z, steps=2500, size=1e-6, dt=0.01):
    """Response from real-time motion after an impulse 'size' (1/nm).

    Half the difference of the two impulse signs removes the second-order
    response; the remainder relative to the linear one falls as size**2.
    """
    rho = expm(-ham / kt)
    rho = rho / np.trace(rho)
    change = []
    for q in positions:
        k = expm(1j * size * q)
        kd = k.conj().T
        change.append((k @ rho @ kd - kd @ rho @ k) / (2 * size))
    change = np.array(change)
    u = expm(-1j * ham * dt)
    ud = u.conj().T
    signal = np.empty((steps + 1, 2, 2), complex)
    for s in range(steps + 1):
        signal[s] = np.einsum('iab,jba->ij', positions, change)
        change = u @ change @ ud
    t = dt * np.arange(steps + 1)
    wave = np.exp(1j * z * t)[:, None, None]
    return simpson(signal * wave, dx=dt, axis=0), signal


KT_TEST, Z_TEST, B = 2.0, 4.5 + 1.0j, 2.0
ham_p, pos = spin_model(B)
ham_m, _ = spin_model(-B)
flip = np.kron(1j * SY, np.eye(25))
reversal_err = rel(flip @ ham_p.conj() @ flip.conj().T, ham_m)
assert reversal_err < 1e-12
chi_p = kubo(ham_p, pos, KT_TEST, Z_TEST)
chi_m = kubo(ham_m, pos, KT_TEST, Z_TEST)
kick_p, sig_p = kicked(ham_p, pos, KT_TEST, Z_TEST)
kick_m, sig_m = kicked(ham_m, pos, KT_TEST, Z_TEST)
kubo_err = max(rel(kick_p, chi_p), rel(kick_m, chi_m))
assert kubo_err < 1e-4           # finite time step of the Simpson rule
assert np.max(np.abs(sig_p.imag)) < 1e-7 * np.max(np.abs(sig_p))
time_err = rel(sig_p, sig_m.transpose(0, 2, 1))
assert time_err < 1e-7           # roundoff divided by the small impulse


def mismatch(size):
    """Failure of the symmetry for a stronger impulse, over a short time."""
    a = kicked(ham_p, pos, KT_TEST, Z_TEST, 200, size)[1]
    b = kicked(ham_m, pos, KT_TEST, Z_TEST, 200, size)[1]
    return rel(a, b.transpose(0, 2, 1))


strong, weaker = mismatch(1e-3), mismatch(1e-4)
assert 90 < strong / weaker < 110    # square of impulse; size mostly set by the small basis

onsager_err = rel(chi_p, chi_m.T)
assert onsager_err < 1e-9
untransposed = rel(chi_p, chi_m)
assert untransposed > 0.01       # the transpose really matters
assert abs(chi_p[0, 1] + chi_p[1, 0]) > 1e-3 * np.max(np.abs(chi_p))
ex_p = kubo(spin_model(B, EXCH)[0], pos, KT_TEST, Z_TEST)
ex_fixed = kubo(spin_model(-B, EXCH)[0], pos, KT_TEST, Z_TEST)
ex_turned = kubo(spin_model(-B, -EXCH)[0], pos, KT_TEST, Z_TEST)
broken, restored = rel(ex_p, ex_fixed.T), rel(ex_p, ex_turned.T)
assert broken > 0.01 and restored < 1e-9

# ---- worked example: cubic array of elliptical GaAs-like dots
EX, EY, ANGLE, PERIOD = 5.0, 7.0, 30.0, 200.0
TEMP, PHOTON, WIDTH, HOST = 4.0, 4.5, 0.3, 12.9
Z = PHOTON + 1j * WIDTH
PREF = COUL / PERIOD**3
c, s = np.cos(np.radians(ANGLE)), np.sin(np.radians(ANGLE))
ROT = np.array([[c, -s], [s, c]])


def eps(alpha):
    return HOST * np.eye(2) + PREF * ROT @ alpha @ ROT.T


def eps_kubo(field, n=12, depth=None, temp=TEMP):
    ham, q = dot(n, field, EX, EY, depth)
    return eps(kubo(ham, q, KB * temp, Z))


plus, minus, zero = eps_kubo(B), eps_kubo(-B), eps_kubo(0.0)
basis_shift = np.max(np.abs(plus - eps_kubo(B, 9)))
closed = eps(motion(Z, B, EX, EY))
closed_err = np.max(np.abs(plus - closed))
assert basis_shift < 1e-5 and closed_err < 1e-5
example_err = np.max(np.abs(plus - minus.T))
assert example_err < 1e-9
even, odd = (plus[0, 1] + minus[0, 1]) / 2, (plus[0, 1] - minus[0, 1]) / 2
assert abs(even - (plus[0, 1] + plus[1, 0]) / 2) < 1e-9
assert abs(odd - (plus[0, 1] - plus[1, 0]) / 2) < 1e-9
assert abs(even) > 0.01 and abs(odd) > 0.01
nonherm = abs(plus[0, 1] - np.conj(plus[1, 0]))
assert nonherm > 0.01

levels = np.linalg.eigvalsh(dot(12, B, EX, EY)[0])
cyc = H2M * FLUX * B
modes = np.sqrt(np.sort(np.roots([1, -(EX**2 + EY**2 + cyc**2), (EX * EY)**2])))
assert np.allclose(levels[1:3] - levels[0], modes, atol=1e-5)
boltz = np.exp(-(levels - levels[0]) / (KB * TEMP))
excited = 1 - 1 / boltz.sum()

# complex frequency = Lorentzian average: widths 0.1 and 0.2 meV add to 0.3.
# Equal steps in the angle; resonances at negative frequency lie close to the
# integration path in this variable, so many points are needed.
POINTS = 200000
theta = (np.arange(POINTS) + 0.5) * np.pi / POINTS - np.pi / 2
avg = np.mean(motion(PHOTON + 0.2 * np.tan(theta) + 0.1j, B, EX, EY), axis=0)
average_err = rel(avg, motion(Z, B, EX, EY))
assert average_err < 1e-6

# depolarization: a sample in vacuum responds to the external field with a
# stiffened spring; removing the depolarizing field must restore the bulk response
plasma2 = PREF * H2M
shape = np.diag([0.2, 0.5])
ham, q = dot(12, B, np.sqrt(EX**2 + 0.2 * plasma2), np.sqrt(EY**2 + 0.5 * plasma2))
external = PREF * kubo(ham, q, KB * TEMP, Z)
bulk = np.linalg.inv(np.linalg.inv(external) - shape)
depol_err = rel(bulk, PREF * motion(Z, B, EX, EY))
depol_size = rel(external, bulk)
assert depol_err < 1e-5 and depol_size > 100 * depol_err

# ---- size of neglected effects, as changes of eps_xy at +B
DEPTH, WELL_Z, GAP, FROHLICH = 300.0, 15.0, 1500.0, 0.07
HOST_INF, PHONON = 10.9, 33.0
soft, soft_m = eps_kubo(B, 12, DEPTH), eps_kubo(-B, 12, DEPTH)
soft_shift = np.max(np.abs(soft - eps_kubo(B, 9, DEPTH)))
assert soft_shift < 1e-4 and np.max(np.abs(soft - soft_m.T)) < 1e-9
warm = eps_kubo(B, 12, DEPTH, 20.0)
warm_shift = np.max(np.abs(warm - eps_kubo(B, 14, DEPTH, 20.0)))
assert warm_shift < 1e-3
e_vert = np.pi**2 * H2M / (2 * WELL_Z**2)
heavy = 1 + 2 * (e_vert + levels[0]) / GAP
nonpar = eps(motion(Z, B, EX, EY, heavy))
polaron = eps(motion(Z, B, EX, EY, 1 + FROHLICH / 6))
dots = plus - HOST * np.eye(2)
local = np.linalg.inv(np.linalg.inv(dots) - np.eye(2) / (3 * HOST))
dots_m = minus - HOST * np.eye(2)
local_m = np.linalg.inv(np.linalg.inv(dots_m) - np.eye(2) / (3 * HOST))
assert np.max(np.abs(local - local_m.T)) < 1e-9
host_now = HOST_INF + (HOST - HOST_INF) / (1 - (PHOTON / PHONON)**2)
wave = np.sqrt(HOST) * PHOTON * MEV / (const.hbar * const.c) * 1e-9


def show(label, v):
    print(f"{label}: {v.real:+.4f} {v.imag:+.4f}i")


def percent(label, new):
    print(f"{label}: {100 * abs(new - plus[0, 1]) / abs(plus[0, 1]):.1f} %")


print("GENERAL MODEL (relative differences, B = 2 T, kT = 2 meV)")
print(f"time reversal of H(B) against H(-B): {reversal_err:.1e}")
print(f"kicked motion against Kubo sum: {kubo_err:.1e}")
print(f"time signals, B against transposed -B: {time_err:.1e}")
print(f"same, impulse 1e-3 and 1e-4 per nm: {strong:.1e}, {weaker:.1e}")
print(f"Kubo sum, B against transposed -B: {onsager_err:.1e}")
print(f"same without transposing: {untransposed:.3f}")
print(f"exchange field 3 meV left fixed: {broken:.3f}")
print(f"exchange field reversed too: {restored:.1e}")
print("DOT ARRAY")
print(f"mass: {MASS} m_e; confinement: {EX}, {EY} meV; axes at {ANGLE} deg")
print(f"period: {PERIOD} nm; density: {1e21 / PERIOD**3:.3e} cm^-3")
print(f"B: {B} T; T: {TEMP} K; photon: {PHOTON} meV; half-width: {WIDTH} meV")
print(f"host permittivity: {HOST}; cyclotron energy: {cyc:.3f} meV")
print(f"plasma energy of the dots (vacuum): {np.sqrt(plasma2):.3f} meV")
print(f"mode energies at 2 T: {modes[0]:.3f}, {modes[1]:.3f} meV")
print(f"thermally excited fraction: {excited:.1e}")
for name, tensor in (("+2 T", plus), ("-2 T", minus), ("0 T", zero)):
    for i, j, tag in ((0, 0, "xx"), (0, 1, "xy"), (1, 0, "yx"), (1, 1, "yy")):
        show(f"eps_{tag} at {name}", tensor[i, j])
show("part of eps_xy even in B", even)
show("part of eps_xy odd in B", odd)
print(f"largest |eps_ij(B) - eps_ji(-B)|: {example_err:.1e}")
print(f"|eps_xy - conj(eps_yx)| at +2 T: {nonherm:.4f}")
print(f"basis shift of eps, 9 to 12 functions per axis: {basis_shift:.1e}")
print(f"Kubo sum against equation of motion: {closed_err:.1e}")
print(f"Lorentzian average, relative error: {average_err:.1e}")
print(f"depolarization: effect {depol_size:.3f}, error after removal {depol_err:.1e}")
print("NEGLECTED EFFECTS (change of eps_xy at +2 T, relative to its size)")
percent(f"Gaussian well of depth {DEPTH:.0f} meV", soft[0, 1])
print(f"  basis shift of eps: {soft_shift:.1e} (4 K), {warm_shift:.1e} (20 K)")
percent("same Gaussian well and 20 K", warm[0, 1])
percent(f"nonparabolic mass, factor {heavy:.3f}", nonpar[0, 1])
percent(f"polaron mass, factor {1 + FROHLICH / 6:.3f}", polaron[0, 1])
percent("Lorentz local field", local[0, 1])
print(f"host dispersion, change of eps_xx: {host_now - HOST:.3f}")
print(f"nonlocality, wave number times period: {wave * PERIOD:.4f}")
print("checks complete")
```

Output:

```
GENERAL MODEL (relative differences, B = 2 T, kT = 2 meV)
time reversal of H(B) against H(-B): 0.0e+00
kicked motion against Kubo sum: 1.1e-07
time signals, B against transposed -B: 3.4e-11
same, impulse 1e-3 and 1e-4 per nm: 1.8e-05, 1.8e-07
Kubo sum, B against transposed -B: 2.0e-15
same without transposing: 0.831
exchange field 3 meV left fixed: 1.019
exchange field reversed too: 1.0e-14
DOT ARRAY
mass: 0.067 m_e; confinement: 5.0, 7.0 meV; axes at 30.0 deg
period: 200.0 nm; density: 1.250e+14 cm^-3
B: 2.0 T; T: 4.0 K; photon: 4.5 meV; half-width: 0.3 meV
host permittivity: 12.9; cyclotron energy: 3.456 meV
plasma energy of the dots (vacuum): 1.604 meV
mode energies at 2 T: 4.247, 8.240 meV
thermally excited fraction: 4.5e-06
eps_xx at +2 T: +12.6952 +0.2966i
eps_xy at +2 T: -0.2798 -0.0510i
eps_yx at +2 T: +0.0646 +0.2955i
eps_yy at +2 T: +12.8195 +0.1555i
eps_xx at -2 T: +12.6952 +0.2966i
eps_xy at -2 T: +0.0646 +0.2955i
eps_yx at -2 T: -0.2798 -0.0510i
eps_yy at -2 T: +12.8195 +0.1555i
eps_xx at 0 T: +13.2261 +0.1717i
eps_xy at 0 T: +0.1372 +0.0943i
eps_yx at 0 T: +0.1372 +0.0943i
eps_yy at 0 T: +13.0677 +0.0627i
part of eps_xy even in B: -0.1076 +0.1223i
part of eps_xy odd in B: -0.1722 -0.1733i
largest |eps_ij(B) - eps_ji(-B)|: 1.1e-16
|eps_xy - conj(eps_yx)| at +2 T: 0.4224
basis shift of eps, 9 to 12 functions per axis: 4.8e-11
Kubo sum against equation of motion: 1.8e-14
Lorentzian average, relative error: 2.1e-14
depolarization: effect 0.168, error after removal 1.2e-13
NEGLECTED EFFECTS (change of eps_xy at +2 T, relative to its size)
Gaussian well of depth 300 meV: 11.5 %
  basis shift of eps: 2.6e-09 (4 K), 2.8e-07 (20 K)
same Gaussian well and 20 K: 12.5 %
nonparabolic mass, factor 1.042: 15.4 %
polaron mass, factor 1.012: 4.7 %
Lorentz local field: 1.4 %
host dispersion, change of eps_xx: 0.038
nonlocality, wave number times period: 0.0164
checks complete
```
